\section*{Critical angle of monoclinic hafnia for copper K-alpha X-rays}

\section*{Problem}

A thick, flat layer of monoclinic HfO$_2$ is illuminated at grazing incidence with copper K-alpha radiation, wavelength $\lambda=0.154$ nm. The volume per formula unit is $V=34.6$ Å$^3$. Up to which grazing angle $\theta_c$, measured from the surface, is the beam totally reflected? Neglect dispersion corrections, so that every electron responds as if it were free, and neglect absorption. Then judge how far the answer can be trusted for a real film.

Hafnium contributes 72 electrons and each oxygen 8, so a formula unit holds $72+2\cdot 8=88$ electrons. With $V=0.0346$ nm$^3$ the electron density is
\begin{equation}
\rho=\frac{88}{0.0346\ \mathrm{nm}^3}=2543\ \mathrm{nm}^{-3}.
\end{equation}
The volume must belong to the same unit as the electron count. The monoclinic unit cell contains four formula units, so using its full volume with 88 electrons would make $\rho$ four times too small.

\section*{First estimate by scaling}

Total reflection occurs because the layer has a refractive index slightly below one. The size of the effect follows from the motion of one electron, of charge $-e$ and mass $m$. A field of amplitude $E$ and angular frequency $\omega$ displaces it by about $eE/(m\omega^2)$. The dipole moment per volume is then about $\rho e^2E/(m\omega^2)$, and dividing by $\varepsilon_0E$ gives the size of the susceptibility:
\begin{equation}
|\chi|\sim\frac{\rho e^2}{\varepsilon_0 m\omega^2}.
\end{equation}
For scaling, put $\omega\sim c/\lambda$ and $e^2/(\varepsilon_0mc^2)\sim r_e$, where $r_e=2.818\times10^{-6}$ nm is the classical electron radius. Numerical factors are dropped in both replacements, which leaves $|\chi|\sim r_e\rho\lambda^2$.

A wave at grazing angle $\theta$ has a fraction of about $\theta^2$ of its squared wavenumber in the motion normal to the surface. The layer turns the wave back if this fraction is smaller than $|\chi|$. Hence
\begin{equation}
\theta_c\sim\lambda\sqrt{r_e\rho}
=0.154\sqrt{2.818\times10^{-6}\cdot2543}
\approx0.013\ \mathrm{rad},
\end{equation}
or about $0.75^\circ$. The estimate fixes the dependence on wavelength and density, but not the numerical factor.

\section*{Exact solution within the model}

\subsection*{Susceptibility and index}

Let the field at the electron be $E\cos\omega t$. The equation of motion of a free electron is
\begin{equation}
m\ddot x=-eE\cos\omega t .
\end{equation}
Insert $x=a\cos\omega t$. Since $\ddot x=-\omega^2a\cos\omega t$, we get $-m\omega^2a=-eE$, so $a=eE/(m\omega^2)$. The dipole moment $-ex$ therefore points against the field. With $\rho$ electrons per volume,
\begin{equation}
\chi=\frac{\rho(-e)a}{\varepsilon_0E}=-\frac{\rho e^2}{\varepsilon_0m\omega^2}.
\end{equation}
The classical electron radius is defined by $r_e=e^2/(4\pi\varepsilon_0mc^2)$, so $e^2/(\varepsilon_0m)=4\pi r_ec^2$. With $\omega=2\pi c/\lambda$,
\begin{equation}
\chi=-\frac{4\pi r_ec^2\rho\,\lambda^2}{4\pi^2c^2}
=-\frac{r_e\rho\lambda^2}{\pi}.
\label{chi}
\end{equation}
The index obeys $n^2=1+\chi$. Writing $n=1-\delta$ gives $1-2\delta+\delta^2=1+\chi$. Because $|\chi|\ll1$, the term $\delta^2$ may be dropped, and
\begin{equation}
\delta\simeq-\frac{\chi}{2}=\frac{r_e\rho\lambda^2}{2\pi}=2.705\times10^{-5}.
\end{equation}

Two assumptions enter here. The electron is driven by the average field in the layer, and the density is treated as uniform although the electrons are concentrated in atoms. The second is suitable for refraction, which is governed by forward scattering: in that direction the waves from all parts of an atom add in phase, so all 88 electrons count. Bragg reflection is outside the model.

\subsection*{Limit of total reflection}

Let $z$ be the depth below the surface and $k=2\pi/\lambda$. The wavenumber along the surface, $k\cos\theta$, is the same on both sides, since the fields must match at every point of the surface. In the layer the total wavenumber is $nk$, so the normal component $q_1$ satisfies
\begin{equation}
q_1^2=k^2(n^2-\cos^2\theta)=k^2(\sin^2\theta+\chi),
\label{q1}
\end{equation}
where $n^2=1+\chi$ and $1-\cos^2\theta=\sin^2\theta$ were used. A propagating wave in the layer needs $q_1^2>0$. The limit $q_1=0$ gives
\begin{equation}
\sin\theta_c=\sqrt{-\chi}=\lambda\sqrt{\frac{r_e\rho}{\pi}} .
\label{thetac}
\end{equation}
No expansion of the index was needed for this result. Numerically,
\begin{equation}
-\chi=\frac{2.818\times10^{-6}\cdot2543\cdot0.154^2}{\pi}=5.410\times10^{-5},
\qquad \sin\theta_c=7.356\times10^{-3}.
\end{equation}
For so small an angle the sine may be replaced by the angle; the relative error is about $\theta_c^2/6\approx10^{-5}$. Thus
\begin{equation}
\theta_c\simeq\sqrt{2\delta}=7.356\ \mathrm{mrad}=0.421^\circ ,
\end{equation}
or $0.42^\circ$ to two figures. The third figure belongs to the rounded wavelength: with $\lambda=0.15406$ nm (K-alpha$_1$) or $0.15418$ nm (weighted mean of the doublet) the angle rounds to $0.422^\circ$. On a diffractometer scale that shows the full deflection $2\theta$, the same point lies at $0.843^\circ$.

\subsection*{Reflectivity on either side of the limit}

Take the electric field parallel to the surface. The field and its derivative with respect to $z$ are then continuous at $z=0$. Above the surface the field is $e^{iq_0z}+re^{-iq_0z}$ with $q_0=k\sin\theta$; in a thick layer it is $te^{iq_1z}$. Continuity requires
\begin{equation}
1+r=t,\qquad q_0(1-r)=q_1t .
\end{equation}
Eliminating $t$ gives $q_0-q_0r=q_1+q_1r$, and therefore
\begin{equation}
r=\frac{q_0-q_1}{q_0+q_1},\qquad R=|r|^2 .
\end{equation}

Below $\theta_c$, equation (\ref{q1}) makes $q_1=i\kappa$ imaginary. Numerator and denominator are then complex conjugates, so $R=1$. The field does enter the layer, but its intensity falls as $e^{-2\kappa z}$, with $\kappa\simeq k\sqrt{\theta_c^2-\theta^2}$. For $\theta\to0$ the decay length is
\begin{equation}
\frac{1}{2\kappa}=\frac{1}{2k\theta_c}=\frac{\lambda}{4\pi\theta_c}=1.67\ \mathrm{nm}.
\end{equation}
It grows as $\theta$ approaches $\theta_c$, where $\kappa$ vanishes.

Above $\theta_c$, $q_1$ is real and $R$ drops quickly. It reaches one half when $(q_0-q_1)/(q_0+q_1)=1/\sqrt2$. Solving for the ratio,
\begin{equation}
\frac{q_1}{q_0}=\frac{\sqrt2-1}{\sqrt2+1}=(\sqrt2-1)^2=0.172 .
\end{equation}
For small angles $q_1^2/q_0^2=1-\theta_c^2/\theta^2$, so $\theta=\theta_c/\sqrt{1-0.172^2}=1.015\,\theta_c=0.428^\circ$. Even for an ideal thick layer, the half-height point of the edge lies slightly above the critical angle.

Far above the edge, but still at small angles, $q_1\simeq q_0\left(1-\theta_c^2/2\theta^2\right)$. The numerator of $r$ becomes $q_0\theta_c^2/(2\theta^2)$ and the denominator $2q_0$, so $R\simeq(\theta_c/2\theta)^4$. This steep decay holds for a sharp, smooth surface.

\section*{Comparison of estimate and solution}

The scaling estimate and equation (\ref{thetac}) have the same dependence on $\lambda$, $r_e$ and $\rho$. The estimate dropped a factor $4\pi$ in $e^2/(\varepsilon_0mc^2)=4\pi r_e$ and a factor $4\pi^2$ in $\omega^2=4\pi^2c^2/\lambda^2$. Their quotient is $1/\pi$ in $|\chi|$, hence $1/\sqrt\pi=0.564$ in the angle, and $0.564\cdot0.75^\circ=0.42^\circ$. The whole discrepancy is thereby accounted for.

The scaling also gives the effect of small changes. Since $\theta_c\propto\lambda\sqrt\rho$, a relative change in density produces half that relative change in angle, while a change in wavelength enters in full. The two K-alpha lines differ in wavelength by roughly 0.25\,\%, which separates their critical angles by about $0.001^\circ$.

\section*{What the neglected dispersion does}

An electron bound with natural frequency $\omega_0$ obeys $m\ddot x+m\omega_0^2x=-eE\cos\omega t$. The same substitution gives $m(\omega_0^2-\omega^2)a=-eE$, or
\begin{equation}
a=\frac{eE}{m\omega^2}\,\frac{1}{1-\omega_0^2/\omega^2}.
\end{equation}
The second factor is the response relative to a free electron. For $\omega_0=0.1\,\omega$ it is 1.01, so a weakly bound electron is nearly free. For $\omega_0=1.2\,\omega$ it is $-2.27$: the sign has reversed, and such an electron works against total reflection.

The photon energy here is 8.05 keV, and the K and L absorption edges of hafnium lie above it. Their electrons therefore reduce the effective electron number. The M and outer shells have their edges below the photon energy; there the factor above exceeds one, and they give back part of the loss. A small relativistic correction, also negative, lies outside the oscillator model. The net result is written $88+f'$, and for hafnium at this energy $f'$ is negative. The single oscillator explains the sign of each shell's contribution but not the size, because a real edge is a continuum of transitions. With the rough value $f'=-6$,
\begin{equation}
\theta_c'=\theta_c\sqrt{\frac{88-6}{88}}=0.965\,\theta_c=0.407^\circ ,
\end{equation}
a decrease of 3.5\,\%. The third figure is only as good as $f'$: values from $-5.5$ to $-7$ give $0.408^\circ$ to $0.404^\circ$. The value $0.42^\circ$ is thus correct for the stated model, but its second figure does not survive the correction. In the reverse direction, reading $0.407^\circ$ with the free-electron formula would give an electron density too low by $1-82/88$, about 7\,\%, and could be mistaken for porosity.

Absorption adds an imaginary part $i\beta$ to the index, with $\beta=r_e\lambda^2f''/(2\pi V)$. The rough value $f''=5$ gives $\beta=1.5\times10^{-6}$, about 6\,\% of $\delta$. Reflection below the edge is then no longer total, and the edge is rounded. For a thick layer with both corrections the half-height point, meaning $R=1/2$ relative to the incident beam, is at $0.407^\circ$; it moves from $0.409^\circ$ to $0.405^\circ$ as $f''$ goes from 4 to 6. Since $R$ is now below one under the edge (0.88 at $0.3^\circ$), half of a measured plateau is reached at a somewhat larger angle. Without absorption it would be at $1.015\cdot0.407^\circ=0.413^\circ$.

\section*{A real film}

Hafnia films in memory capacitors are typically of order 10 nm thick, often lie between metal electrodes, and need not be monoclinic or fully dense. A density deficit of 10\,\%, taken as a rough example, lowers the free-electron angle to $0.400^\circ$. A ferroelectric orthorhombic phase with a formula volume roughly 3\,\% smaller raises it to $0.428^\circ$. A density deficit of about 3\,\% would cancel that rise, so the critical angle does not by itself identify the phase. Without absorption it gives only an effective electron density, in which each hafnium atom counts as $72+f'$ electrons.

Finite thickness matters as well. Consider a 10 nm film directly on silicon, whose own critical angle in the free-electron model is $0.221^\circ$. At $0.9\,\theta_c=0.379^\circ$ the wave is evanescent in hafnia but can propagate in silicon. Without absorption, 19\,\% of the intensity leaks through the film and is missing from the reflected beam. At the same angle, a 50 nm film loses about $6\times10^{-6}$.

The half-height point of the 10 nm film is at $0.453^\circ$ for free electrons and at $0.412^\circ$ when $f'$ and $f''$ of hafnium are both included. This comparison changes the two corrections together, so it does not show how much of the shift belongs to each. That $0.412^\circ$ lies close to the corrected critical angle $0.407^\circ$ depends on the chosen thickness: with both corrections the half-height point is at $0.307^\circ$ for 5 nm, $0.404^\circ$ for 9 nm and $0.416^\circ$ for 11 nm. The half-height angle of a thin film should therefore not be inserted into equation (\ref{thetac}) as if it were $\theta_c$; the reflectivity of the whole layer stack has to be fitted. Electrodes, roughness, the beam footprint on the sample and instrumental resolution also alter the measured edge and are not included in these values. The numerical output lists the angles and losses for the 10 nm and 50 nm films.

\section*{Values computed for the example and the checks}
\begin{verbatim}
electrons per formula unit: 88
formula volume: 34.6 A^3
wavelength: 0.154 nm
photon energy: 8.05 keV
classical electron radius: 2.8179e-06 nm
electron density: 2543.4 nm^-3
susceptibility from integrated motion: -5.4104e-05
delta from integrated motion: 2.7052e-05
delta from formula: 2.7052e-05
critical angle: 7.356 mrad
critical angle: 0.4214 deg
angle where total reflection ends: 0.4214 deg
detector angle 2 theta_c: 0.843 deg
evanescent intensity depth, formula: 1.666 nm
evanescent intensity depth, field: 1.666 nm
response relative to free, w0/w = 0.1: 1.0101
response relative to free, w0/w = 1.2: -2.2727
rough input f' of Hf: -6 electrons
rough input f'' of Hf: 5 electrons
delta with f': 2.521e-05
beta with f'': 1.54e-06
critical angle with f': 0.407 deg
change due to f': -3.5 %
rough input density deficit: 10 %
critical angle with density deficit: 0.400 deg
rough input orthorhombic volume decrease: 3 %
critical angle, orthorhombic: 0.428 deg
rough input doublet splitting: 0.25 %
angle splitting from doublet: 0.0011 deg
silicon critical angle: 0.221 deg
film thickness: 10 nm
test angle 0.9 theta_c: 0.379 deg
lost reflectivity there, 10 nm film, no absorption: 0.190
lost reflectivity there, 50 nm film, no absorption: 5.8e-06
half-reflectivity angle, thick, free electrons: 0.428 deg
half-reflectivity angle, 10 nm on Si, free electrons: 0.453 deg
half-reflectivity angle, thick, with f' and f'': 0.407 deg
half-reflectivity angle, 10 nm on Si, with f' and f'': 0.412 deg
\end{verbatim}
